# Concavity of two-terminal capacitance and interpolation between calibration dielectrics: a program that tests the result

```python
"""
Result under test: for fixed conductors, the two-terminal capacitance C is a
concave function of the permittivity distribution. Linear interpolation of C
between two calibration dielectrics therefore never exceeds the true C.
Companion result: 1/C is concave in the inverse permittivity, so linear
interpolation of 1/C in 1/k never falls below the true C.

Symbols: k = relative permittivity, phi = potential for unit voltage,
t = weight of calibration b in k, s = weight of calibration b in 1/k,
h = grid step. Lengths of the line array are in nm, C per length in aF/um.
The field is solved on a square grid; C is read from the terminal charge.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import spsolve
from scipy import constants as const


def stiffness(kx, ky):
    """Matrix K with u.K.u = integral of k |grad u|^2 on square cells."""
    nx, ny = kx.shape
    node = np.arange((nx + 1) * (ny + 1)).reshape(nx + 1, ny + 1)
    wx = np.zeros((nx, ny + 1))
    wx[:, :-1] += kx / 2
    wx[:, 1:] += kx / 2
    wy = np.zeros((nx + 1, ny))
    wy[:-1, :] += ky / 2
    wy[1:, :] += ky / 2
    start = np.concatenate([node[:-1, :].ravel(), node[:, :-1].ravel()])
    end = np.concatenate([node[1:, :].ravel(), node[:, 1:].ravel()])
    weight = np.concatenate([wx.ravel(), wy.ravel()])
    edge = np.arange(weight.size)
    ones = np.ones(weight.size)
    grad = sp.csr_matrix(
        (np.concatenate([ones, -ones]),
         (np.concatenate([edge, edge]), np.concatenate([end, start]))),
        shape=(weight.size, node.size))
    return (grad.T @ sp.diags(weight) @ grad).tocsr()


def solve_potential(K, high, low):
    """Potential with value 1 on 'high' nodes and 0 on 'low' nodes."""
    high, low = high.ravel(), low.ravel()
    free = np.flatnonzero(~(high | low))
    phi = high.astype(float)
    rhs = -(K @ phi)[free]
    phi[free] = spsolve(K[free][:, free].tocsc(), rhs)
    return phi


def terminal_capacitance(kx, ky, high, low):
    K = stiffness(kx, ky)
    phi = solve_potential(K, high, low)
    return (K @ phi)[high.ravel()].sum()


# ---- Solver check: boundary split into four arcs equal under 90 deg rotation.
# Rotation exchanges the field with its conjugate, so C/(eps0 k) must be 1.
def rotation_case(n):
    x, y = np.meshgrid(np.arange(n + 1), np.arange(n + 1), indexing="ij")
    a = n // 4
    high = ((y == 0) & (x >= a)) | ((x == n) & (y <= a))
    low = ((y == n) & (x <= n - a)) | ((x == 0) & (y >= n - a))
    return terminal_capacitance(np.ones((n, n)), np.ones((n, n)), high, low)


c_rot_coarse, c_rot_fine = rotation_case(64), rotation_case(128)
c_rot = 2 * c_rot_fine - c_rot_coarse      # removes the error linear in h
assert abs(c_rot - 1) < 0.005

# ---- Plates with stacked layers and with side-by-side strips.
nx, ny = 8, 12
plate_high = np.zeros((nx + 1, ny + 1), bool)
plate_low = plate_high.copy()
plate_high[:, -1] = True
plate_low[:, 0] = True


def plate_case(k, stacked):
    cells = np.full((nx, ny), 5.0)
    if stacked:
        cells[:, 3:] = k
    else:
        cells[2:, :] = k
    return terminal_capacitance(cells, cells, plate_high, plate_low)


for k in (2.0, 3.0, 4.0):
    assert abs(plate_case(k, True) - nx / (3 / 5.0 + 9 / k)) < 1e-10
    assert abs(plate_case(k, False) - (2 * 5.0 + 6 * k) / ny) < 1e-10
strip_gap = plate_case(3.0, False) - (plate_case(2.0, False)
                                      + plate_case(4.0, False)) / 2
stack_gap = plate_case(3.0, True) - (plate_case(2.0, True)
                                     + plate_case(4.0, True)) / 2
assert abs(strip_gap) < 1e-10 and stack_gap > 1e-3

# ---- Random anisotropic dielectrics: both bounds, any weight.
rng = np.random.default_rng(7)
n = 12
rand_high = np.zeros((n + 1, n + 1), bool)
rand_low = rand_high.copy()
rand_high[0, 2:8] = True
rand_low[-1, 5:] = True
rand_low[6:9, 0] = True
lower_slack, upper_slack = [], []
for trial in range(60):
    ka = np.exp(rng.uniform(0, np.log(10), (2, n, n)))
    kb = np.exp(rng.uniform(0, np.log(10), (2, n, n)))
    w = rng.uniform(0.1, 0.9)
    ca = terminal_capacitance(*ka, rand_high, rand_low)
    cb = terminal_capacitance(*kb, rand_high, rand_low)
    c_lin = terminal_capacitance(*((1 - w) * ka + w * kb), rand_high, rand_low)
    c_inv = terminal_capacitance(*(1 / ((1 - w) / ka + w / kb)),
                                 rand_high, rand_low)
    lower_slack.append(c_lin / ((1 - w) * ca + w * cb) - 1)
    upper_slack.append(1 - c_inv * ((1 - w) / ca + w / cb))
assert min(lower_slack) > 0 and min(upper_slack) > 0

# ---- Line array: half of a driven line, gap, half of a grounded line.
PITCH, HALF_WIDTH, LINE_HEIGHT, ILD, LINER = 64.0, 16.0, 64.0, 64.0, 4.0
K_LINER, K_A, K_B, K_T = 5.0, 2.0, 4.0, 3.0
TOTAL_HEIGHT = 2 * ILD + LINE_HEIGHT
TOP = ILD + LINE_HEIGHT
SCALE = 2 * const.epsilon_0 * 1e12         # two halves; F/m to aF/um


def line_array(k_film, h=1.0, k_liner=K_LINER, half_width=HALF_WIDTH,
               vertical_ratio=1.0, k_damage=None):
    mx, my = int(round(PITCH / h)), int(round(TOTAL_HEIGHT / h))
    xc, yc = np.meshgrid((np.arange(mx) + 0.5) * h,
                         (np.arange(my) + 0.5) * h, indexing="ij")
    from_centre = np.minimum(xc, PITCH - xc)
    metal = (from_centre < half_width) & (yc > ILD) & (yc < TOP)
    liner = ((from_centre < half_width + LINER) & (yc > ILD)
             & (yc < TOP + LINER) & ~metal)
    film = ~(metal | liner)
    kx = np.where(film, k_film, np.where(liner, k_liner, 1.0))
    ky = np.where(film, k_film * vertical_ratio, kx)
    if k_damage is not None:
        damaged = (film & (from_centre < half_width + 2 * LINER)
                   & (yc > ILD) & (yc < TOP))
        kx[damaged] = k_damage
        ky[damaged] = k_damage
    x, y = np.meshgrid(np.arange(mx + 1) * h, np.arange(my + 1) * h,
                       indexing="ij")
    level = (y >= ILD) & (y <= TOP)
    high = level & (x <= half_width)
    neighbour = level & (x >= PITCH - half_width)
    low = neighbour | (y == 0) | (y == TOTAL_HEIGHT)
    K = stiffness(kx, ky)
    phi = solve_potential(K, high, low)
    charge = K @ phi
    return {"C": SCALE * charge[high.ravel()].sum(),
            "coupling": -SCALE * charge[neighbour.ravel()].sum(),
            "K": K, "phi": phi, "film": film.astype(float),
            "free": np.flatnonzero(~(high | low).ravel())}


t = (K_T - K_A) / (K_B - K_A)
s = (1 / K_T - 1 / K_A) / (1 / K_B - 1 / K_A)
A, B, T = line_array(K_A), line_array(K_B), line_array(K_T)
chord = (1 - t) * A["C"] + t * B["C"]
upper = 1 / ((1 - s) / A["C"] + s / B["C"])
gap = T["C"] - chord
assert chord < T["C"] < upper

# Exact gap from the field differences.
da, db = T["phi"] - A["phi"], T["phi"] - B["phi"]
gap_a = SCALE * (1 - t) * (da @ (A["K"] @ da))
gap_b = SCALE * t * (db @ (B["K"] @ db))
assert abs(gap_a + gap_b - gap) < 1e-7 * gap

# Bounds at other permittivities, and reversal outside the interval.
for k in (2.2, 2.6, 3.4, 3.8):
    c = line_array(k)["C"]
    tk = (k - K_A) / (K_B - K_A)
    sk = (1 / k - 1 / K_A) / (1 / K_B - 1 / K_A)
    assert (1 - tk) * A["C"] + tk * B["C"] < c
    assert c < 1 / ((1 - sk) / A["C"] + sk / B["C"])
slope_chord = (B["C"] - A["C"]) / (K_B - K_A)
K_OUT = 1.5
c_out = line_array(K_OUT)["C"]
line_out = A["C"] + slope_chord * (K_OUT - K_A)
assert c_out < line_out
assert line_array(5.0)["C"] < A["C"] + slope_chord * (5.0 - K_A)

# First and second derivative with respect to the film permittivity.
K_film = stiffness(T["film"], T["film"])
first = SCALE * (T["phi"] @ (K_film @ T["phi"]))
free = T["free"]
psi = np.zeros_like(T["phi"])
psi[free] = spsolve(T["K"][free][:, free].tocsc(),
                    -(K_film @ T["phi"])[free])
second = -2 * SCALE * (psi @ (T["K"] @ psi))
step = 0.02
c_plus, c_minus = line_array(K_T + step)["C"], line_array(K_T - step)["C"]
first_fd = (c_plus - c_minus) / (2 * step)
second_fd = (c_plus - 2 * T["C"] + c_minus) / step**2
assert abs(first_fd / first - 1) < 1e-4
assert abs(second_fd / second - 1) < 1e-3 and second < 0
film_share = K_T * first / T["C"]

# Grid refinement.
coarse = line_array(K_T, h=2.0)["C"]
fine = [line_array(k, h=0.5)["C"] for k in (K_A, K_T, K_B)]
gap_fine = fine[1] - (1 - t) * fine[0] - t * fine[2]
assert abs(fine[1] - T["C"]) < abs(T["C"] - coarse)
assert abs(fine[1] / T["C"] - 1) < 0.02
assert abs(gap_fine / gap - 1) < 0.1

# ---- Cases outside the conditions of the theorem.
other_liner = line_array(K_T, k_liner=4.0)["C"]
narrow = line_array(K_T, half_width=HALF_WIDTH - 1)["C"]
damaged_a = line_array(K_A, k_damage=3.0)["C"]
chord_damaged = (1 - t) * damaged_a + t * B["C"]
assert other_liner < chord and narrow < chord and chord_damaged > T["C"]


def island(c3, c1=20.0, c2=20.0):
    """Three terminals joined through gaps to a floating metal island."""
    gaps = np.array([c1, c2, c3])
    M = np.diag(np.append(gaps, gaps.sum()))
    M[:3, 3] = M[3, :3] = -gaps
    reduced = M[:3, :3] - np.outer(M[:3, 3], M[3, :3]) / M[3, 3]
    return -reduced[0, 1], reduced[0, 0]


isl = [island(10.0 * k) for k in (K_A, K_T, K_B)]
isl_chord = [(1 - t) * isl[0][i] + t * isl[2][i] for i in (0, 1)]
assert isl_chord[0] > isl[1][0] and isl_chord[1] < isl[1][1]
coupling_chord = (1 - t) * A["coupling"] + t * B["coupling"]

# ---- Sizes of neglected effects (rough copper and operating values).
aniso = line_array(K_T, vertical_ratio=0.95)["C"]
n_cu = 8.5e28
fermi = const.hbar**2 * (3 * np.pi**2 * n_cu)**(2 / 3) / (2 * const.m_e)
screen = np.sqrt(2 * const.epsilon_0 * fermi / (3 * n_cu * const.e**2)) * 1e9
space = PITCH - 2 * HALF_WIDTH
reduced_gap = 2 * LINER / K_LINER + (space - 2 * LINER) / K_T
volt, freq = 0.7, 10e9
field = volt / (K_T * reduced_gap * 1e-9) / 1e8
wavelength = const.c / (freq * np.sqrt(K_LINER))


def pct(value, reference):
    return 100 * (value / reference - 1)


print(f"Rotation benchmark C/(eps0 k), exact 1: {c_rot:.5f}")
print(f"Random media, smallest lower-bound slack: {100*min(lower_slack):.2f} %")
print(f"Random media, smallest upper-bound slack: {100*min(upper_slack):.2f} %")
print(f"Pitch, width, height: {PITCH:.0f}, {2*HALF_WIDTH:.0f}, "
      f"{LINE_HEIGHT:.0f} nm")
print(f"Plane distance, liner thickness: {ILD:.0f}, {LINER:.0f} nm")
print(f"k of liner, film a, film b, target: {K_LINER}, {K_A}, {K_B}, {K_T}")
print(f"Weights t (in k) and s (in 1/k): {t:.4f}, {s:.4f}")
print(f"C at k={K_A}: {A['C']:.3f} aF/um")
print(f"C at k={K_B}: {B['C']:.3f} aF/um")
print(f"C at target k={K_T}: {T['C']:.3f} aF/um")
print(f"Linear interpolation (lower bound): {chord:.3f} aF/um")
print(f"Inverse interpolation (upper bound): {upper:.3f} aF/um")
print(f"Lower bound relative to C: {pct(chord, T['C']):.3f} %")
print(f"Upper bound relative to C: {pct(upper, T['C']):.3f} %")
print(f"Gap C - linear interpolation: {gap:.4f} aF/um")
print(f"Gap part from film a field difference: {gap_a:.4f} aF/um")
print(f"Gap part from film b field difference: {gap_b:.4f} aF/um")
print(f"dC/dk, field formula: {first:.4f} aF/um")
print(f"dC/dk, finite difference: {first_fd:.4f} aF/um")
print(f"d2C/dk2, field formula: {second:.4f} aF/um")
print(f"d2C/dk2, finite difference: {second_fd:.4f} aF/um")
print(f"Share of field energy in the film: {100*film_share:.2f} %")
print(f"C at k={K_OUT}: {c_out:.3f} aF/um")
print(f"Linear extrapolation to k={K_OUT}: {line_out:.3f} aF/um")
print(f"Target C, grid 2 nm: {coarse:.3f} aF/um")
print(f"Target C, grid 0.5 nm: {fine[1]:.3f} aF/um")
print(f"Gap, grid 0.5 nm: {gap_fine:.4f} aF/um")
print(f"Neighbour coupling at target: {T['coupling']:.3f} aF/um")
print(f"Neighbour coupling, linear interp.: {coupling_chord:.3f} aF/um")
print(f"Island gaps 1, 2: 20 aF/um; gap 3: {10*K_A:.0f}, {10*K_T:.0f}, "
      f"{10*K_B:.0f} aF/um")
print("Island coupling C12 at the three values: "
      + ", ".join(f"{v[0]:.4f}" for v in isl) + " aF/um")
print(f"Island C12, linear interpolation: {isl_chord[0]:.4f} aF/um")
print(f"Island two-terminal C at middle value: {isl[1][1]:.4f} aF/um")
print(f"Island two-terminal C, linear interp.: {isl_chord[1]:.4f} aF/um")
print(f"Target C with liner k=4: {other_liner:.3f} aF/um")
print(f"Target C with lines 2 nm narrower: {narrow:.3f} aF/um")
print(f"C of film a with 4 nm damaged to k=3: {damaged_a:.3f} aF/um")
print(f"Linear interp. from damaged film a: {chord_damaged:.3f} aF/um")
print(f"Change of C, vertical film k 5 % lower: {pct(aniso, T['C']):.3f} %")
print(f"Copper electron density (rough): {n_cu:.1e} m^-3")
print(f"Copper screening length (rough): {screen:.4f} nm")
print(f"Gap thickness over k, line to line: {reduced_gap:.2f} nm")
print(f"Screening effect on C (rough): {100*2*screen/reduced_gap:.2f} %")
print(f"Film field at {volt} V: {field:.3f} MV/cm")
print(f"Height / wavelength at {freq/1e9:.0f} GHz: "
      f"{TOTAL_HEIGHT*1e-9/wavelength:.1e}")
print("PASS")
```

It prints:

```
Rotation benchmark C/(eps0 k), exact 1: 0.99998
Random media, smallest lower-bound slack: 2.51 %
Random media, smallest upper-bound slack: 5.63 %
Pitch, width, height: 64, 32, 64 nm
Plane distance, liner thickness: 64, 4 nm
k of liner, film a, film b, target: 5.0, 2.0, 4.0, 3.0
Weights t (in k) and s (in 1/k): 0.5000, 0.6667
C at k=2.0: 143.615 aF/um
C at k=4.0: 261.207 aF/um
C at target k=3.0: 204.926 aF/um
Linear interpolation (lower bound): 202.411 aF/um
Inverse interpolation (upper bound): 205.201 aF/um
Lower bound relative to C: -1.227 %
Upper bound relative to C: 0.134 %
Gap C - linear interpolation: 2.5147 aF/um
Gap part from film a field difference: 1.3430 aF/um
Gap part from film b field difference: 1.1717 aF/um
dC/dk, field formula: 58.6247 aF/um
dC/dk, finite difference: 58.6248 aF/um
d2C/dk2, field formula: -4.9999 aF/um
d2C/dk2, finite difference: -4.9999 aF/um
Share of field energy in the film: 85.82 %
C at k=1.5: 110.702 aF/um
Linear extrapolation to k=1.5: 114.217 aF/um
Target C, grid 2 nm: 205.362 aF/um
Target C, grid 0.5 nm: 204.763 aF/um
Gap, grid 0.5 nm: 2.5221 aF/um
Neighbour coupling at target: 153.044 aF/um
Neighbour coupling, linear interp.: 150.660 aF/um
Island gaps 1, 2: 20 aF/um; gap 3: 20, 30, 40 aF/um
Island coupling C12 at the three values: 6.6667, 5.7143, 5.0000 aF/um
Island C12, linear interpolation: 5.8333 aF/um
Island two-terminal C at middle value: 14.2857 aF/um
Island two-terminal C, linear interp.: 14.1667 aF/um
Target C with liner k=4: 198.044 aF/um
Target C with lines 2 nm narrower: 194.604 aF/um
C of film a with 4 nm damaged to k=3: 153.111 aF/um
Linear interp. from damaged film a: 207.159 aF/um
Change of C, vertical film k 5 % lower: -1.256 %
Copper electron density (rough): 8.5e+28 m^-3
Copper screening length (rough): 0.0553 nm
Gap thickness over k, line to line: 9.60 nm
Screening effect on C (rough): 1.15 %
Film field at 0.7 V: 0.243 MV/cm
Height / wavelength at 10 GHz: 1.4e-05
PASS
```
